**Quantum capacitance of neutral graphene in series with a Helmholtz layer**

The program tests C_Q = 2e²kT ln4/[π(ħv)²] and 1/C = 1/C_Q + 1/C_H, where v (`velocity` in the program) is the Fermi velocity, `kT` the thermal energy and `CH` the Helmholtz capacitance. It asserts that the neutral value agrees with a tight-binding sum over the whole Brillouin zone, and that the formula away from neutrality agrees with finite differences of the net carrier density. The series law and the voltage division are compared with a numerical solution of the nonlinear charge balance. Further assertions compare the diffuse-layer capacitance with a Poisson–Boltzmann solution, and the puddle-averaged C_Q with a calculation from a broadened density of states. At 300 K, with v = 1.0×10⁶ m/s and C_H = 10 µF/cm², the output gives C_Q = 0.844 µF/cm² and C = 0.778 µF/cm². It also shows that a 50 meV spread of the local Fermi level raises C by 43%, while a voltage of 100 mV from neutrality raises it by 125%.

## Numerical check

```python
"""Quantum capacitance of neutral graphene in series with a Helmholtz layer.

Result under test: CQ = 2 e^2 kT ln(4) / (pi (hbar v)^2) at neutrality, and
1/C = 1/CQ + 1/CH for the differential capacitance of the interface.
Symbols: v Fermi velocity, mu Fermi level from the Dirac point (eV),
kT thermal energy (eV), hv = hbar v (eV nm), CH Helmholtz capacitance.
Capacitances are in uF/cm2, densities in 1/nm2, charges in uC/cm2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import expit, erf

T = 300.0
velocity = 1.0e6
CH = 10.0
kT = sc.k * T / sc.e
hv = sc.hbar * velocity / sc.e * 1e9
# one elementary charge per nm2, expressed in uC/cm2
charge_unit = sc.e * 1e6 * 1e14


def dos(energy):
    return 2 * abs(energy) / (np.pi * hv**2)


def cq_formula(mu, thermal=kT, slope=hv):
    return (charge_unit * 2 * thermal / (np.pi * slope**2)
            * np.log(2 + 2 * np.cosh(mu / thermal)))


def series(*caps):
    return 1 / sum(1 / c for c in caps)


def minus_df(energy):
    return 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)


def net_density(mu):
    """Electrons minus holes, from Fermi occupation of the two cones."""
    def integrand(energy):
        return dos(energy) * (expit((mu - energy) / kT)
                              - expit((-mu - energy) / kT))
    return quad(integrand, 0, abs(mu) + 40 * kT,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def fermi_level(voltage):
    """Solve voltage = mu/e + charge/CH for a positive voltage."""
    def balance(mu):
        return mu + charge_unit * net_density(mu) / CH - voltage
    return brentq(balance, 0, voltage, xtol=1e-14)


def charge(voltage):
    return charge_unit * net_density(fermi_level(voltage))


CQ = cq_formula(0.0)
C = series(CQ, CH)

# Thermal mean of |E| by quadrature against 2 kT ln 2
mean_energy = 2 * quad(lambda x: x * minus_df(x), 0, 40 * kT)[0]
assert abs(mean_energy / (2 * kT * np.log(2)) - 1) < 1e-7
assert abs(charge_unit * dos(mean_energy) / CQ - 1) < 1e-7

# Full honeycomb lattice: no cone, valley count or linear law is assumed
lattice = 0.246
hopping = 2 * hv / (np.sqrt(3) * lattice)
cell_area = np.sqrt(3) / 2 * lattice**2


def cq_lattice(points):
    phase = np.exp(2j * np.pi * np.arange(points) / points)
    band = hopping * abs(1 + phase[:, None] + phase[None, :])
    return charge_unit * 2 / cell_area * np.mean(2 * minus_df(band))


CQ_lattice = cq_lattice(1200)
assert abs(CQ_lattice / cq_lattice(900) - 1) < 1e-7
# remaining difference is real band curvature, of order (kT/hopping)^2
assert abs(CQ_lattice / CQ - 1) < 1e-3

# Formula away from neutrality against the slope of the net density
for mu_test in (0.03, 0.08, 0.15):
    step = 1e-4
    slope = (net_density(mu_test + step)
             - net_density(mu_test - step)) / (2 * step)
    assert abs(charge_unit * slope / cq_formula(mu_test) - 1) < 1e-5

# Series law and voltage division from the nonlinear charge balance
small = 2e-4
C_numeric = charge(small) / small
share = CH / (CH + CQ)
assert abs(C_numeric / C - 1) < 2e-5
assert abs(fermi_level(small) / small / share - 1) < 2e-5

# Differential capacitance away from neutrality
biased = {}
for bias in (0.01, 0.1):
    step = 5e-4
    direct = (charge(bias + step) - charge(bias - step)) / (2 * step)
    mu_bias = fermi_level(bias)
    biased[bias] = (mu_bias, series(cq_formula(mu_bias), CH))
    assert abs(direct / biased[bias][1] - 1) < 2e-4
assert C < biased[0.01][1] < biased[0.1][1]

# Diffuse layer: Debye formula against the Poisson-Boltzmann equation
molar = 0.1
permittivity_rel = 78.0
eps = permittivity_rel * sc.epsilon_0
ions = molar * 1000 * sc.N_A
debye = np.sqrt(eps * sc.k * T / (2 * sc.e**2 * ions)) * 1e9
CD = eps / (debye * 1e-9) * 100
u0 = 0.02


def poisson_boltzmann(x, y):
    ion_charge = sc.e * ions * (np.exp(-y[0]) - np.exp(y[0]))
    curvature = -ion_charge / eps * sc.e / (sc.k * T) * 1e-18
    return np.vstack((y[1], curvature))


x = np.linspace(0, 12, 400)
guess = np.vstack((u0 * np.exp(-x), -u0 * np.exp(-x)))
solution = solve_bvp(poisson_boltzmann,
                     lambda left, right: np.array([left[0] - u0, right[0]]),
                     x, guess, tol=1e-6, max_nodes=20000)
assert solution.success
CD_numeric = eps * (-solution.y[1, 0] / u0) * 1e9 * 100
assert abs(CD_numeric / CD - 1) < 1e-3
C_diffuse = series(CQ, CH, CD)

# Puddles: average over a Gaussian spread of the local Fermi level
spread = 0.050


def gaussian_mean(function):
    def integrand(mu):
        weight = np.exp(-mu**2 / (2 * spread**2))
        return function(mu) * weight / (spread * np.sqrt(2 * np.pi))
    return 2 * quad(integrand, 0, 9 * spread)[0]


CQ_puddle = gaussian_mean(cq_formula)
C_puddle = gaussian_mean(lambda mu: series(cq_formula(mu), CH))


def broadened_dos(energy):
    mean_abs = (spread * np.sqrt(2 / np.pi)
                * np.exp(-energy**2 / (2 * spread**2))
                + energy * erf(energy / (spread * np.sqrt(2))))
    return 2 * mean_abs / (np.pi * hv**2)


CQ_broad = charge_unit * 2 * quad(
    lambda en: broadened_dos(en) * minus_df(en), 0, 40 * kT)[0]
assert abs(CQ_broad / CQ_puddle - 1) < 1e-6

# Other changes of input
CQ_fast = cq_formula(0.0, slope=1.1 * hv)
C_fast = series(CQ_fast, CH)
C_two_faces = series(CQ, 2 * CH)
T_alt = 298.15
CQ_alt = cq_formula(0.0, thermal=sc.k * T_alt / sc.e)
C_alt = series(CQ_alt, CH)


def change(value):
    return 100 * (value / C - 1)


print(f"Temperature: {T:.0f} K")
print(f"Fermi velocity: {velocity:.2e} m/s")
print(f"Helmholtz capacitance: {CH:.1f} uF/cm2")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"hbar v: {hv:.4f} eV nm")
print(f"Mean thermal |E| = 2 kT ln2: {mean_energy:.5f} eV")
print(f"Density of states there: {dos(mean_energy):.5f} 1/(eV nm2)")
print(f"One e per nm2 equals: {charge_unit:.4f} uC/cm2")
print(f"Quantum capacitance, neutral: {CQ:.4f} uF/cm2")
print(f"Quantum capacitance, neutral: {CQ / 100:.6f} F/m2")
print(f"Series capacitance: {C:.4f} uF/cm2")
print(f"Series capacitance: {C / 100:.6f} F/m2")
print(f"Series from charge balance: {C_numeric:.4f} uF/cm2")
print(f"Series value below CQ by: {100 * (1 - C / CQ):.2f} %")
print(f"Voltage share of graphene: {100 * share:.2f} %")
print(f"Lattice constant: {lattice:.3f} nm")
print(f"Hopping energy: {hopping:.3f} eV")
print(f"CQ from full lattice: {CQ_lattice:.5f} uF/cm2")
print(f"Band curvature changes CQ by: {100*(CQ_lattice/CQ-1):.4f} %")
print(f"Salt concentration: {molar:.1f} mol/L")
print(f"Relative permittivity: {permittivity_rel:.0f} (no unit)")
print(f"Debye length: {debye:.3f} nm")
print(f"Diffuse-layer capacitance: {CD:.1f} uF/cm2")
print(f"Series with diffuse layer: {C_diffuse:.4f} uF/cm2")
print(f"  change: {change(C_diffuse):.2f} %")
print(f"Puddle spread, rms: {1000 * spread:.0f} meV")
print(f"Mean CQ with puddles: {CQ_puddle:.3f} uF/cm2")
print(f"Mean series with puddles: {C_puddle:.3f} uF/cm2")
print(f"  change: {change(C_puddle):.1f} %")
print(f"CQ at 10% larger velocity: {CQ_fast:.4f} uF/cm2")
print(f"Series at 10% larger velocity: {C_fast:.4f} uF/cm2")
print(f"  change: {change(C_fast):.1f} %")
for bias, (mu_bias, C_bias) in biased.items():
    print(f"At {1000*bias:.0f} mV, Fermi level: {1000*mu_bias:.2f} meV")
    print(f"At {1000*bias:.0f} mV, series: {C_bias:.4f} uF/cm2")
    print(f"  change: {change(C_bias):.1f} %")
print(f"Series, both faces wetted: {C_two_faces:.4f} uF/cm2")
print(f"  change: {change(C_two_faces):.1f} %")
print(f"CQ at {T_alt:.2f} K: {CQ_alt:.4f} uF/cm2")
print(f"Series at {T_alt:.2f} K: {C_alt:.4f} uF/cm2")
print(f"  change: {change(C_alt):.2f} %")
print("OK")
```

Running it gives:

```
Temperature: 300 K
Fermi velocity: 1.00e+06 m/s
Helmholtz capacitance: 10.0 uF/cm2
Thermal energy kT: 0.02585 eV
hbar v: 0.6582 eV nm
Mean thermal |E| = 2 kT ln2: 0.03584 eV
Density of states there: 0.05266 1/(eV nm2)
One e per nm2 equals: 16.0218 uC/cm2
Quantum capacitance, neutral: 0.8437 uF/cm2
Quantum capacitance, neutral: 0.008437 F/m2
Series capacitance: 0.7781 uF/cm2
Series capacitance: 0.007781 F/m2
Series from charge balance: 0.7781 uF/cm2
Series value below CQ by: 7.78 %
Voltage share of graphene: 92.22 %
Lattice constant: 0.246 nm
Hopping energy: 3.090 eV
CQ from full lattice: 0.84389 uF/cm2
Band curvature changes CQ by: 0.0182 %
Salt concentration: 0.1 mol/L
Relative permittivity: 78 (no unit)
Debye length: 0.962 nm
Diffuse-layer capacitance: 71.8 uF/cm2
Series with diffuse layer: 0.7697 uF/cm2
  change: -1.07 %
Puddle spread, rms: 50 meV
Mean CQ with puddles: 1.276 uF/cm2
Mean series with puddles: 1.115 uF/cm2
  change: 43.3 %
CQ at 10% larger velocity: 0.6973 uF/cm2
Series at 10% larger velocity: 0.6519 uF/cm2
  change: -16.2 %
At 10 mV, Fermi level: 9.22 meV
At 10 mV, series: 0.7944 uF/cm2
  change: 2.1 %
At 100 mV, Fermi level: 88.33 meV
At 100 mV, series: 1.7484 uF/cm2
  change: 124.7 %
Series, both faces wetted: 0.8096 uF/cm2
  change: 4.0 %
CQ at 298.15 K: 0.8385 uF/cm2
Series at 298.15 K: 0.7737 uF/cm2
  change: -0.57 %
OK
```
